# From Helicity to LS States: Orthogonality and the Parity Relation: verification in Python

```python
"""
Result under test: for two massive particles of spins s1, s2 in their
centre-of-momentum frame, the overlap <J M; L S | J M; l1 l2> equals
  C = sqrt((2L+1)/(2J+1)) <L 0; S l | J l> <s1 l1; s2 -l2 | S l>,  l = l1 - l2.
C is orthogonal, and parity maps |J M; l1 l2> to
  eta1 eta2 (-1)^(J-s1-s2) |J M; -l1 -l2>.
Symbols: l1, l2 helicities; L orbital and S total spin quantum numbers;
J, M total angular momentum; eta1, eta2 intrinsic parities.
Particle 1 moves along n, particle 2 along -n. Wave functions are arrays
[m1, m2, point] of canonical spin components at points n of the unit sphere.
"""
from fractions import Fraction
from functools import lru_cache
from math import factorial, pi, sqrt
import numpy as np
from scipy.linalg import expm
from scipy.special import lpmv
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan


def sign(exponent):
    n = int(round(exponent))
    assert abs(n - exponent) < 1e-9
    return -1 if n % 2 else 1


def projections(j):
    return [j - k for k in range(int(round(2 * j)) + 1)]


@lru_cache(maxsize=None)
def cg_cached(*twice):
    j1, m1, j2, m2, j, m = [Rational(t, 2) for t in twice]
    return float(clebsch_gordan(j1, j2, j, m1, m2, m))


def cg(j1, m1, j2, m2, j, m):
    """<j1 m1; j2 m2 | j m>"""
    if abs(m1) > j1 or abs(m2) > j2 or abs(m) > j or abs(m1 + m2 - m) > 1e-9:
        return 0.0
    return cg_cached(*[int(round(2 * x)) for x in (j1, m1, j2, m2, j, m)])


def spin_matrices(j):
    m = np.array(projections(j), dtype=float)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return (plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)


@lru_cache(maxsize=None)
def small_d(j, theta):
    return expm(-1j * theta * spin_matrices(j)[1]).real


def d_column(j, m, theta, phi):
    """Column m of D^j(phi, theta, 0) at every point: array [m', point]."""
    k = int(round(j - m))
    col = np.array([small_d(j, float(t))[:, k] for t in theta]).T
    return np.exp(-1j * np.outer(projections(j), phi)) * col


def harmonic(L, m, theta, phi):
    L, m = int(round(L)), int(round(m))
    a = abs(m)
    norm = sqrt((2 * L + 1) / (4 * pi) * factorial(L - a) / factorial(L + a))
    y = norm * lpmv(a, L, np.cos(theta)) * np.exp(1j * a * phi)
    return y if m >= 0 else (-1) ** a * y.conj()


def helicity_spinor(s1, s2, l1, l2, theta, phi):
    return np.einsum('ap,bp->abp', d_column(s1, l1, theta, phi),
                     d_column(s2, -l2, theta, phi))


def helicity_wave(J, M, s1, s2, l1, l2, theta, phi):
    dJ = d_column(J, l1 - l2, theta, phi)[int(round(J - M))]
    return (sqrt((2 * J + 1) / (4 * pi)) * dJ.conj()
            * helicity_spinor(s1, s2, l1, l2, theta, phi))


def ls_wave(J, M, L, S, s1, s2, theta, phi):
    wave = np.zeros((len(projections(s1)), len(projections(s2)), len(theta)),
                    dtype=complex)
    for a, m1 in enumerate(projections(s1)):
        for b, m2 in enumerate(projections(s2)):
            ms = m1 + m2
            c = cg(s1, m1, s2, m2, S, ms) * cg(L, M - ms, S, ms, J, M)
            if c != 0.0:
                wave[a, b] = c * harmonic(L, M - ms, theta, phi)
    return wave


def all_pairs(s1, s2):
    return [(a, b) for a in projections(s1) for b in projections(s2)]


def helicity_basis(J, s1, s2):
    return [(a, b) for a, b in all_pairs(s1, s2) if abs(a - b) <= J]


def ls_basis(J, s1, s2):
    basis = []
    for S in np.arange(abs(s1 - s2), s1 + s2 + 0.1):
        for L in np.arange(abs(J - S), J + S + 0.1):
            basis.append((int(round(L)), float(S)))
    return basis


def formula(J, s1, s2, L, S, l1, l2):
    l = l1 - l2
    return (sqrt((2 * L + 1) / (2 * J + 1)) * cg(L, 0, S, l, J, l)
            * cg(s1, l1, s2, -l2, S, l))


def formula_matrix(J, s1, s2):
    return np.array([[formula(J, s1, s2, L, S, a, b)
                      for a, b in helicity_basis(J, s1, s2)]
                     for L, S in ls_basis(J, s1, s2)])


# Quadrature on the sphere, exact for the polynomial degrees used here.
nodes, node_weights = np.polynomial.legendre.leggauss(10)
azimuths = 2 * pi * np.arange(12) / 12
TH = np.repeat(np.arccos(nodes), 12)
PH = np.tile(azimuths, 10)
W = np.repeat(node_weights, 12) * 2 * pi / 12


def overlap(f, g):
    return np.einsum('abp,abp,p->', f.conj(), g, W)


def overlap_matrix(J, M, s1, s2):
    hel = [helicity_wave(J, M, s1, s2, a, b, TH, PH)
           for a, b in helicity_basis(J, s1, s2)]
    ls = [ls_wave(J, M, L, S, s1, s2, TH, PH) for L, S in ls_basis(J, s1, s2)]
    gram = np.array([[overlap(f, g) for g in hel] for f in hel])
    assert np.allclose(gram, np.eye(len(hel)), atol=1e-11)
    return np.array([[overlap(f, g) for g in hel] for f in ls])


def flip_matrix(J, s1, s2):
    basis = helicity_basis(J, s1, s2)
    flip = np.zeros((len(basis), len(basis)))
    for k, (a, b) in enumerate(basis):
        flip[basis.index((-a, -b)), k] = 1
    return flip


# Rotated spinors have the stated helicities along each particle's momentum.
for s1, s2 in [(0.5, 0.5), (1.0, 0.5), (1.5, 1.0)]:
    th, ph = np.array([0.83]), np.array([2.1])
    n = [np.sin(th[0]) * np.cos(ph[0]), np.sin(th[0]) * np.sin(ph[0]),
         np.cos(th[0])]
    h1 = sum(x * s for x, s in zip(n, spin_matrices(s1)))
    h2 = -sum(x * s for x, s in zip(n, spin_matrices(s2)))
    for a, b in all_pairs(s1, s2):
        chi = helicity_spinor(s1, s2, a, b, th, ph)[:, :, 0]
        assert np.allclose(h1 @ chi, a * chi, atol=1e-12)
        assert np.allclose(chi @ h2.T, b * chi, atol=1e-12)

# Overlaps by integration, pointwise projection and parity by inversion of n.
cases = [(0.5, 0.5, 0.0), (0.5, 0.5, 1.0), (1.0, 0.5, 0.5), (1.0, 0.5, 1.5),
         (1.0, 1.0, 2.0), (1.5, 1.0, 0.5), (1.5, 1.0, 2.5)]
error_overlap = error_point = error_parity = 0.0
for s1, s2, J in cases:
    C = formula_matrix(J, s1, s2)
    for M in sorted({J, max(J - 1, -J)}):
        B = overlap_matrix(J, M, s1, s2)
        error_overlap = max(error_overlap, np.abs(B - C).max())
        for L, S in ls_basis(J, s1, s2):
            psi = ls_wave(J, M, L, S, s1, s2, TH, PH)
            for a, b in all_pairs(s1, s2):
                chi = helicity_spinor(s1, s2, a, b, TH, PH)
                direct = np.einsum('abp,abp->p', chi.conj(), psi)
                l = a - b
                expected = np.zeros(len(TH), dtype=complex)
                if abs(l) <= J:
                    dJ = d_column(J, l, TH, PH)[int(round(J - M))]
                    expected = (sqrt((2 * L + 1) / (4 * pi)) * dJ.conj()
                                * cg(L, 0, S, l, J, l)
                                * cg(s1, a, s2, -b, S, l))
                error_point = max(error_point, np.abs(direct - expected).max())
        for a, b in helicity_basis(J, s1, s2):
            inverted = helicity_wave(J, M, s1, s2, a, b, pi - TH, PH + pi)
            opposite = helicity_wave(J, M, s1, s2, -a, -b, TH, PH)
            gap = np.abs(inverted - sign(J - s1 - s2) * opposite).max()
            error_parity = max(error_parity, gap)
assert error_overlap < 1e-11
assert error_point < 1e-11
assert error_parity < 1e-11

# Orthogonality, the form without square root, and reflection of projections.
error_orthogonal, matrices_checked = 0.0, 0
for s1 in (0.0, 0.5, 1.0, 1.5):
    for s2 in (0.0, 0.5, 1.0, 1.5):
        for J in np.arange((s1 + s2) % 1, 3.6):
            J = float(J)
            C = formula_matrix(J, s1, s2)
            assert C.shape[0] == C.shape[1]
            one = np.eye(len(C))
            error_orthogonal = max(error_orthogonal,
                                   np.abs(C @ C.T - one).max(),
                                   np.abs(C.T @ C - one).max())
            matrices_checked += 1
            for i, (L, S) in enumerate(ls_basis(J, s1, s2)):
                for k, (a, b) in enumerate(helicity_basis(J, s1, s2)):
                    l = a - b
                    if abs(l) <= S:
                        other = (sign(S + l) * cg(J, -l, S, l, L, 0)
                                 * cg(s1, a, s2, -b, S, l))
                        assert abs(other - C[i, k]) < 1e-12
                        r1 = sign(L + S - J) * cg(L, 0, S, l, J, l)
                        assert abs(cg(L, 0, S, -l, J, -l) - r1) < 1e-12
                        r2 = sign(s1 + s2 - S) * cg(s1, a, s2, -b, S, l)
                        assert abs(cg(s1, -a, s2, b, S, -l) - r2) < 1e-12
                    reflected = formula(J, s1, s2, L, S, -a, -b)
                    assert abs(reflected
                               - sign(L - J + s1 + s2) * C[i, k]) < 1e-12
assert error_orthogonal < 1e-12

# Particle 2 made by a bare rotation by pi about y: extra phase (-1)^(s2-l2),
# which reverses the parity sign for half-integer s2 and keeps it for integer s2.
for s in (0.5, 1.0, 1.5):
    turn = expm(-1j * pi * spin_matrices(s)[1])
    for k, m in enumerate(projections(s)):
        target = np.zeros(len(projections(s)))
        target[int(round(s + m))] = sign(s - m)
        assert np.allclose(turn[:, k], target, atol=1e-12)
s1, s2, J = 1.0, 0.5, 1.5
B = overlap_matrix(J, J, s1, s2).real
orbital_parity = np.diag([sign(L) for L, S in ls_basis(J, s1, s2)])
bare = B @ np.diag([sign(s2 - b) for a, b in helicity_basis(J, s1, s2)])
flip = flip_matrix(J, s1, s2)
assert np.allclose(B.T @ orbital_parity @ B, sign(J - s1 - s2) * flip)
assert np.allclose(bare.T @ orbital_parity @ bare, sign(J - s1 + s2) * flip)

# Parity-conserving transition from spins (1, 1/2) to spins (1/2, 0).
rng = np.random.default_rng(5)
s3, s4 = 0.5, 0.0
B_final = overlap_matrix(J, J, s3, s4).real
for eta_product in (1, -1):
    T = rng.normal(size=(len(B_final), len(B)))
    for i, (Lf, Sf) in enumerate(ls_basis(J, s3, s4)):
        for k, (Li, Si) in enumerate(ls_basis(J, s1, s2)):
            if eta_product * sign(Lf + Li) != 1:
                T[i, k] = 0
    T_hel = B_final.T @ T @ B
    assert np.abs(T_hel).max() > 0.1
    flipped = flip_matrix(J, s3, s4) @ T_hel @ flip
    assert np.allclose(flipped,
                       eta_product * sign(s3 + s4 - s1 - s2) * T_hel)

# Worked example: spins 1 and 1/2 with J = 3/2.
C = formula_matrix(J, s1, s2)
hel, ls = helicity_basis(J, s1, s2), ls_basis(J, s1, s2)


def frac(x):
    return str(Fraction(float(x)).limit_denominator(1000))


print("All numbers are dimensionless; angular momenta in units of hbar")
print(f"largest error, integrated overlap vs formula: {error_overlap:.1e}")
print(f"largest error, projection at points n: {error_point:.1e}")
print(f"largest error, parity by inversion of n: {error_parity:.1e}")
print(f"largest error, orthogonality: {error_orthogonal:.1e}"
      f" in {matrices_checked} matrices")
print(f"Example: s1 = {frac(s1)}, s2 = {frac(s2)}, J = {frac(J)},"
      f" number of states = {len(hel)}")
print("columns (l1,l2): " + "  ".join(f"({frac(a)},{frac(b)})" for a, b in hel))
print("matrix C, one row per (L,S):")
for (L, S), row in zip(ls, C):
    print(f"  L={L} S={frac(S)}: " + " ".join(f"{x + 0.0:8.5f}" for x in row))
print("squares of C carrying the sign of C:")
for (L, S), row in zip(ls, C):
    signed = [frac(np.sign(x) * x * x) for x in row]
    for x, text in zip(row, signed):
        assert abs(float(Fraction(text)) - np.sign(x) * x * x) < 1e-12
    print(f"  L={L} S={frac(S)}: " + " ".join(f"{t:>6}" for t in signed))

L, S, a, b = 2, 0.5, 1.0, 0.5
l = a - b
print(f"One element: L={L}, S={frac(S)}, l1={frac(a)}, l2={frac(b)},"
      f" l={frac(l)}")
print(f"  sqrt((2L+1)/(2J+1)) = {sqrt((2 * L + 1) / (2 * J + 1)):.5f}")
print(f"  <L 0; S l|J l> = {cg(L, 0, S, l, J, l):.5f}")
print(f"  <s1 l1; s2 -l2|S l> = {cg(s1, a, s2, -b, S, l):.5f}")
print(f"  product C = {formula(J, s1, s2, L, S, a, b):.5f}")
print(f"parity sign (-1)^(J-s1-s2) = {sign(J - s1 - s2)}")
print(f"parity sign with bare rotation of particle 2 = {sign(J - s1 + s2)}")

mixtures = [("L=0 and L=2, in phase", 2, 0.6),
            ("L=0 and L=1, in phase", 1, 0.6),
            ("L=0 and L=1, 90 degrees apart", 1, 0.6j)]
print("Helicity probabilities, S=3/2, weights 0.8 (L=0) and 0.6 (other L):")
asymmetries = []
for label, other_L, amplitude in mixtures:
    state = np.zeros(len(ls), dtype=complex)
    state[ls.index((0, 1.5))] = 0.8
    state[ls.index((other_L, 1.5))] = amplitude
    probability = np.abs(C.T @ state) ** 2
    psi = sum(c * ls_wave(J, 0.5, L, S, s1, s2, TH, PH)
              for c, (L, S) in zip(state, ls))
    for p, (a, b) in zip(probability, hel):
        chi = helicity_spinor(s1, s2, a, b, TH, PH)
        local = np.einsum('abp,abp->p', chi.conj(), psi)
        assert abs(np.sum(W * np.abs(local) ** 2) - p) < 1e-11
    assert abs(probability.sum() - 1) < 1e-12
    asymmetries.append(np.abs(probability - flip @ probability).max())
    print(f"  {label}: " + " ".join(f"{p:.5f}" for p in probability))
    print(f"    sum = {probability.sum():.5f}, largest difference between"
          f" opposite helicities = {asymmetries[-1]:.5f}")
assert asymmetries[0] < 1e-12
assert asymmetries[1] > 0.01
assert asymmetries[2] < 1e-12

print("all tests passed")
```

Output:

```
All numbers are dimensionless; angular momenta in units of hbar
largest error, integrated overlap vs formula: 6.4e-15
largest error, projection at points n: 4.3e-16
largest error, parity by inversion of n: 1.8e-15
largest error, orthogonality: 4.4e-16 in 64 matrices
Example: s1 = 1, s2 = 1/2, J = 3/2, number of states = 6
columns (l1,l2): (1,1/2)  (1,-1/2)  (0,1/2)  (0,-1/2)  (-1,1/2)  (-1,-1/2)
matrix C, one row per (L,S):
  L=1 S=1/2:  0.57735  0.00000  0.40825 -0.40825  0.00000 -0.57735
  L=2 S=1/2: -0.57735  0.00000  0.40825  0.40825  0.00000 -0.57735
  L=0 S=3/2:  0.28868  0.50000  0.40825  0.40825  0.50000  0.28868
  L=1 S=3/2: -0.12910 -0.67082  0.18257 -0.18257  0.67082  0.12910
  L=2 S=3/2: -0.28868  0.50000 -0.40825 -0.40825  0.50000 -0.28868
  L=3 S=3/2:  0.38730 -0.22361 -0.54772  0.54772  0.22361 -0.38730
squares of C carrying the sign of C:
  L=1 S=1/2:    1/3      0    1/6   -1/6      0   -1/3
  L=2 S=1/2:   -1/3      0    1/6    1/6      0   -1/3
  L=0 S=3/2:   1/12    1/4    1/6    1/6    1/4   1/12
  L=1 S=3/2:  -1/60  -9/20   1/30  -1/30   9/20   1/60
  L=2 S=3/2:  -1/12    1/4   -1/6   -1/6    1/4  -1/12
  L=3 S=3/2:   3/20  -1/20  -3/10   3/10   1/20  -3/20
One element: L=2, S=1/2, l1=1, l2=1/2, l=1/2
  sqrt((2L+1)/(2J+1)) = 1.11803
  <L 0; S l|J l> = -0.63246
  <s1 l1; s2 -l2|S l> = 0.81650
  product C = -0.57735
parity sign (-1)^(J-s1-s2) = 1
parity sign with bare rotation of particle 2 = -1
Helicity probabilities, S=3/2, weights 0.8 (L=0) and 0.6 (other L):
  L=0 and L=2, in phase: 0.00333 0.49000 0.00667 0.00667 0.49000 0.00333
    sum = 1.00000, largest difference between opposite helicities = 0.00000
  L=0 and L=1, in phase: 0.02356 0.00001 0.19022 0.04711 0.64399 0.09511
    sum = 1.00000, largest difference between opposite helicities = 0.64399
  L=0 and L=1, 90 degrees apart: 0.05933 0.32200 0.11867 0.11867 0.32200 0.05933
    sum = 1.00000, largest difference between opposite helicities = 0.00000
all tests passed
```
